# Fitting length scale and noise of a Gaussian-process potential by marginal likelihood: verification in Python

```python
"""Log marginal likelihood of Gaussian-process regression and its gradient.

Result under test, for data y at separations r, K = F + sigma^2 I, a = K^-1 y:
  L = -1/2 y.K^-1.y - 1/2 ln det K - n/2 ln(2 pi)
  dL/dtheta = 1/2 a.(dK/dtheta).a - 1/2 tr(K^-1 dK/dtheta)
F_ij = s^2 exp(-(r_i-r_j)^2 / (2 ell^2)) is the prior covariance of the energy,
ell the length scale, sigma the noise, s the fixed prior amplitude.
theta = (ln ell, ln sigma).  "fit" is the first term of L, "penalty" the second.
Hartree atomic units.  The data are a Morse curve with Gaussian scatter.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.linalg import cho_factor, cho_solve, solve_triangular
from scipy.optimize import minimize, minimize_scalar, root
from scipy.stats import multivariate_normal, norm

DEPTH, RANGE_PAR, R_EQ = 0.1, 1.0, 2.5
AMPLITUDE, TRUE_NOISE, SEED = 0.1, 1.0e-3, 7
BOHR_IN_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
HARTREE_IN_MEV = physical_constants["Hartree energy in eV"][0] * 1e3


def morse(r):
    return DEPTH * ((1 - np.exp(-RANGE_PAR * (r - R_EQ)))**2 - 1)


def covariances(theta, r, s=AMPLITUDE):
    ell, sigma = np.exp(theta)
    prior = s**2 * np.exp(-(r[:, None] - r[None, :])**2 / (2 * ell**2))
    return prior, prior + sigma**2 * np.eye(len(r))


def terms(theta, r, y, s=AMPLITUDE):
    """Data-fit term and complexity term of L."""
    factor = cho_factor(covariances(theta, r, s)[1], lower=True)
    fit = -0.5 * y @ cho_solve(factor, y)
    return np.array([fit, -np.sum(np.log(np.diag(factor[0])))])


def log_ml(theta, r, y, s=AMPLITUDE):
    return terms(theta, r, y, s).sum() - 0.5 * len(r) * np.log(2 * np.pi)


def slopes(theta, r, y):
    """Rows: fit, penalty.  Columns: d/d ln ell, d/d ln sigma."""
    ell, sigma = np.exp(theta)
    prior, total = covariances(theta, r)
    inverse = cho_solve(cho_factor(total, lower=True), np.eye(len(r)))
    a = inverse @ y
    d_ell = prior * (r[:, None] - r[None, :])**2 / ell**2
    d_sigma = 2 * sigma**2 * np.eye(len(r))
    return np.array([[0.5 * a @ d @ a for d in (d_ell, d_sigma)],
                     [-0.5 * np.sum(inverse * d) for d in (d_ell, d_sigma)]])


def gradient(theta, r, y):
    return slopes(theta, r, y).sum(axis=0)


def predict(theta, r, y, r_new):
    ell = np.exp(theta[0])
    a = np.linalg.solve(covariances(theta, r)[1], y)
    cross = np.exp(-(r_new[:, None] - r[None, :])**2 / (2 * ell**2))
    return AMPLITUDE**2 * cross @ a


# Two-point case: integrate the latent energies out by quadrature.
r2 = np.array([2.2, 3.0])
y2 = morse(r2)
theta2 = np.log([1.0, 0.03])
sigma2 = 0.03
prior2 = covariances(theta2, r2)[0]
u = np.linspace(-9, 9, 181)
u1, u2 = np.meshgrid(u, u, indexing="ij")
latent = np.stack([y2[0] + sigma2 * u1, y2[1] + sigma2 * u2], axis=-1)
likelihood = (norm.pdf(y2[0], latent[..., 0], sigma2)
              * norm.pdf(y2[1], latent[..., 1], sigma2))
weight = (sigma2 * (u[1] - u[0]))**2
evidence = np.sum(
    likelihood * multivariate_normal(np.zeros(2), prior2).pdf(latent)) * weight
log_quadrature = np.log(evidence)
log_formula = log_ml(theta2, r2, y2)
assert abs(log_quadrature - log_formula) < 1e-8

# The quadratic form is the minimum of residual cost plus smoothness cost.
whiten = np.linalg.inv(np.linalg.cholesky(prior2))
design = np.vstack([np.eye(2) / sigma2, whiten])
target = np.concatenate([y2 / sigma2, np.zeros(2)])
best_f = np.linalg.lstsq(design, target, rcond=None)[0]
least_cost = np.sum((design @ best_f - target)**2)
assert abs(least_cost + 2 * terms(theta2, r2, y2)[0]) < 1e-9
assert np.allclose(best_f, predict(theta2, r2, y2, r2), atol=1e-11)

# The data fit can move either way with the length scale.
pair_fit = {}
for name, values in (("equal", [0.1, 0.1]), ("opposite", [0.1, -0.1])):
    pair_fit[name] = [terms(np.log([ell, sigma2]), r2, np.array(values))[0]
                      for ell in (0.5, 2.0)]
    corr = np.exp(-(r2[1] - r2[0])**2 / (2 * np.array([0.5, 2.0])**2))
    sign = 1 if name == "equal" else -1
    closed = -0.1**2 / (AMPLITUDE**2 * (1 + sign * corr) + sigma2**2)
    assert np.allclose(pair_fit[name], closed, rtol=1e-10)
assert pair_fit["equal"][1] > pair_fit["equal"][0]
assert pair_fit["opposite"][1] < pair_fit["opposite"][0]

# Morse data, rounded so that the printed values are exactly those used.
n = 20
r = np.round(1.8 + 0.2 * np.arange(n), 10)
scatter = np.random.default_rng(SEED).normal(0, TRUE_NOISE, n)
y = np.round(morse(r) + scatter, 6)

# Both parts of the gradient against high-precision differences of L itself.
mp.mp.dps = 50


def precise_terms(log_ell, log_sigma):
    ell, sigma = mp.exp(log_ell), mp.exp(log_sigma)
    pts = [mp.mpf(float(v)) for v in r]
    k = mp.matrix(n, n)
    for i in range(n):
        for j in range(n):
            k[i, j] = mp.mpf(AMPLITUDE)**2 * mp.exp(
                -(pts[i] - pts[j])**2 / (2 * ell**2))
        k[i, i] += sigma**2
    data = mp.matrix([mp.mpf(float(v)) for v in y])
    solution = mp.lu_solve(k, data)
    quadratic = sum(data[i] * solution[i] for i in range(n))
    return [-quadratic / 2, -mp.log(mp.det(k)) / 2]


trial = np.log([0.9, 2e-3])
step = mp.mpf(10)**(-12)
base = [mp.mpf(float(v)) for v in trial]
numeric = np.zeros((2, 2))
for col in range(2):
    up, down = list(base), list(base)
    up[col] += step
    down[col] -= step
    plus, minus = precise_terms(*up), precise_terms(*down)
    for row in range(2):
        numeric[row, col] = float((plus[row] - minus[row]) / (2 * step))
analytic = slopes(trial, r, y)
assert np.allclose(analytic, numeric, rtol=1e-6, atol=1e-7)


# Commutator form of the length-scale slope of the penalty term.
def commutator_slope(theta):
    total = covariances(theta, r)[1]
    comm = np.diag(r) @ total - total @ np.diag(r)
    low = np.linalg.cholesky(total)
    half = solve_triangular(low, comm, lower=True)
    b = solve_triangular(low, half.T, lower=True).T
    return np.sum(b**2) / (2 * np.exp(2 * theta[0]))


assert np.isclose(commutator_slope(trial), numeric[1, 0], rtol=1e-6)

# Global scan of a finite box, then refinement with the analytic gradient.
box_ell, box_sigma = (0.2, 8.0), (2e-4, 0.1)
grid_l = np.linspace(*np.log(box_ell), 50)
grid_s = np.linspace(*np.log(box_sigma), 50)
surface = np.array([[log_ml(np.array([p, q]), r, y) for q in grid_s]
                    for p in grid_l])
i_best, j_best = np.unravel_index(np.argmax(surface), surface.shape)
assert 0 < i_best < 49 and 0 < j_best < 49
start = np.array([grid_l[i_best], grid_s[j_best]])
rough = minimize(lambda t: -log_ml(t, r, y), start,
                 jac=lambda t: -gradient(t, r, y), method="BFGS")
best = root(gradient, rough.x, args=(r, y), tol=1e-11).x
assert np.max(np.abs(gradient(best, r, y))) < 1e-6
assert log_ml(best, r, y) >= surface.max()
ell_best, sigma_best = np.exp(best)

# Same optimum from a library density and a search without derivatives.
search = minimize(
    lambda t: -multivariate_normal(np.zeros(n), covariances(t, r)[1]).logpdf(y),
    best + np.array([0.2, 0.3]), method="Nelder-Mead",
    options={"xatol": 1e-7, "fatol": 1e-10, "maxiter": 1000})
assert np.allclose(search.x, best, atol=1e-4)

# Curvature: a local maximum, and the widths of a Gaussian matched to its tip.
# A second maximum near ell=0.62 bohr, sigma=0.00073 hartree has L lower by only
# 0.07, so these widths understate the spread of the log parameters.
h = 1e-4
hessian = np.array([(gradient(best + h * e, r, y) - gradient(best - h * e, r, y))
                    / (2 * h) for e in np.eye(2)])
assert abs(hessian[0, 1] - hessian[1, 0]) < 1e-2
hessian = 0.5 * (hessian + hessian.T)
assert np.all(np.linalg.eigvalsh(hessian) < 0)
widths = np.sqrt(np.diag(np.linalg.inv(-hessian)))

# Noise condition: sigma^2 = residual sum of squares / (n - g).
residual_ss = np.sum((y - predict(best, r, y, r))**2)
g_eff = sum(predict(best, r, unit, r)[i] for i, unit in enumerate(np.eye(n)))
sigma_from_residual = np.sqrt(residual_ss / (n - g_eff))
assert np.isclose(sigma_from_residual, sigma_best, rtol=1e-5)
assert 0.5 < sigma_best / TRUE_NOISE < 2

# Amplitude slope left over because s is held fixed.
amp_slope = (log_ml(best, r, y, AMPLITUDE * np.exp(h))
             - log_ml(best, r, y, AMPLITUDE * np.exp(-h))) / (2 * h)
quadratic_best = -2 * terms(best, r, y)[0]
assert abs(amp_slope - (quadratic_best - n)) < 1e-3

# Length scan at the optimal noise, with errors against the exact curve.
dense = np.linspace(r[0], r[-1], 381)
scan = []
for factor in (0.25, 0.5, 1.0, 2.0, 4.0):
    theta = best + np.array([np.log(factor), 0.0])
    fit, penalty = terms(theta, r, y)
    error = np.sqrt(np.mean((predict(theta, r, y, dense) - morse(dense))**2))
    scan.append((np.exp(theta[0]), fit, penalty, log_ml(theta, r, y), error))
scan = np.array(scan)
assert np.all(np.diff(scan[:, 2]) > 0)
assert np.argmax(scan[:, 3]) == 2
assert scan[2, 4] < scan[0, 4] and scan[2, 4] < scan[4, 4]

well = minimize_scalar(lambda x: predict(best, r, y, np.array([x]))[0],
                       bounds=(2.0, 3.2), method="bounded",
                       options={"xatol": 1e-8})
assert abs(well.x - R_EQ) < 0.1 and abs(well.fun + DEPTH) < 5 * TRUE_NOISE

print(f"Morse: D={DEPTH} hartree, b={RANGE_PAR} /bohr, r0={R_EQ} bohr")
print(f"amplitude s={AMPLITUDE} hartree, true noise={TRUE_NOISE} hartree, n={n}")
print("data: r (bohr), y (hartree), two points per line")
for i in range(0, n, 2):
    print(f"  {r[i]:.1f} {y[i]:+.6f}    {r[i+1]:.1f} {y[i+1]:+.6f}")
print(f"RMS of drawn scatter = {np.sqrt(np.mean((y-morse(r))**2)):.6f} hartree")
print("two-point test: r=2.2, 3.0 bohr; ell=1 bohr; sigma=0.03 hartree")
print(f"  y = {y2[0]:.6f}, {y2[1]:.6f} hartree")
print(f"  ln p: quadrature {log_quadrature:.8f}, formula {log_formula:.8f}")
print("pair fit term, |v|=0.1 hartree, sigma=0.03 hartree, ell=0.5 -> 2 bohr")
for name, val in pair_fit.items():
    print(f"  {name} values: {val[0]:.4f} -> {val[1]:.4f}")
print("slopes at ell=0.9 bohr, sigma=0.002 hartree: analytic | numeric")
for row, name in enumerate(("fit", "penalty")):
    for col, par in enumerate(("ln ell", "ln sigma")):
        print(f"  {name}, {par}: {analytic[row, col]:.6f} | "
              f"{numeric[row, col]:.6f}")
print(f"  penalty, ln ell, commutator form: {commutator_slope(trial):.6f}")
print(f"search box: ell {box_ell} bohr, sigma {box_sigma} hartree")
print(f"optimal ell = {ell_best:.4f} bohr = "
      f"{ell_best*BOHR_IN_ANGSTROM:.4f} angstrom")
print(f"optimal sigma = {sigma_best:.6f} hartree = "
      f"{sigma_best*HARTREE_IN_MEV:.2f} meV")
print(f"curvature widths: ln ell {widths[0]:.3f}, ln sigma {widths[1]:.3f}")
at_best = slopes(best, r, y)
print(f"optimum slopes in ln ell: fit {at_best[0,0]:.4f}, "
      f"penalty {at_best[1,0]:.4f}")
print(f"optimum slopes in ln sigma: fit {at_best[0,1]:.4f}, "
      f"penalty {at_best[1,1]:.4f}")
print(f"residual sum of squares = {residual_ss:.4e} hartree^2")
print(f"effective parameters g = {g_eff:.4f}, n-g = {n-g_eff:.4f}")
print(f"sqrt(RSS/(n-g)) = {sigma_from_residual:.6f} hartree")
print(f"plain RMS residual = {np.sqrt(residual_ss/n):.6f} hartree")
print(f"y.K^-1.y = {quadratic_best:.4f}, dL/d ln s = {amp_slope:.4f}")
print(f"constant -n/2 ln(2 pi) = {-0.5*n*np.log(2*np.pi):.4f}")
print("scan at optimal sigma: ell (bohr), fit, penalty, L, RMSE (hartree)")
for row in scan:
    print(f"  {row[0]:.4f} {row[1]:.3f} {row[2]:.3f} {row[3]:.3f} {row[4]:.6f}")
print(f"predicted well: r = {well.x:.4f} bohr, E = {well.fun:.6f} hartree")
print("done: every assertion held")
```

Printed output:

```
Morse: D=0.1 hartree, b=1.0 /bohr, r0=2.5 bohr
amplitude s=0.1 hartree, true noise=0.001 hartree, n=20
data: r (bohr), y (hartree), two points per line
  1.8 +0.002771    2.0 -0.057617
  2.2 -0.088034    2.4 -0.099784
  2.6 -0.099549    2.8 -0.094274
  3.0 -0.084458    3.2 -0.073317
  3.4 -0.065276    3.6 -0.056114
  3.8 -0.046589    4.0 -0.039290
  4.2 -0.033094    4.4 -0.028607
  4.6 -0.023021    4.8 -0.018351
  5.0 -0.017087    5.2 -0.013447
  5.4 -0.012603    5.6 -0.010096
RMS of drawn scatter = 0.000824 hartree
two-point test: r=2.2, 3.0 bohr; ell=1 bohr; sigma=0.03 hartree
  y = -0.087760, -0.084518 hartree
  ln p: quadrature 2.56516427, formula 2.56516427
pair fit term, |v|=0.1 hartree, sigma=0.03 hartree, ell=0.5 -> 2 bohr
  equal values: -0.7310 -> -0.4967
  opposite values: -1.2316 -> -5.9922
slopes at ell=0.9 bohr, sigma=0.002 hartree: analytic | numeric
  fit, ln ell: -33.647590 | -33.647590
  fit, ln sigma: 7.869685 | 7.869685
  penalty, ln ell: 17.562361 | 17.562361
  penalty, ln sigma: -11.685766 | -11.685766
  penalty, ln ell, commutator form: 17.562361
search box: ell (0.2, 8.0) bohr, sigma (0.0002, 0.1) hartree
optimal ell = 0.7589 bohr = 0.4016 angstrom
optimal sigma = 0.001099 hartree = 29.91 meV
curvature widths: ln ell 0.115, ln sigma 0.283
optimum slopes in ln ell: fit -24.4214, penalty 24.4214
optimum slopes in ln sigma: fit 10.0016, penalty -10.0016
residual sum of squares = 1.2081e-05 hartree^2
effective parameters g = 9.9984, n-g = 10.0016
sqrt(RSS/(n-g)) = 0.001099 hartree
plain RMS residual = 0.000777 hartree
y.K^-1.y = 23.2606, dL/d ln s = 3.2606
constant -n/2 ln(2 pi) = -18.3788
scan at optimal sigma: ell (bohr), fit, penalty, L, RMSE (hartree)
  0.1897 -1.508 51.317 31.431 0.001344
  0.3795 -2.205 77.183 56.599 0.000865
  0.7589 -11.630 100.153 70.144 0.000885
  1.5178 -99.226 112.822 -4.783 0.002020
  3.0356 -780.883 119.669 -679.592 0.006229
predicted well: r = 2.4745 bohr, E = -0.101349 hartree
done: every assertion held
```
